\section*{Problem}

A porous body of n-type SnO$_2$ is held at 600 K in oxygen--nitrogen mixtures. Nitrogen is taken as inert, and $p$ is the partial pressure of oxygen. Adsorbed oxygen takes electrons from the grains and raises the resistance $R$.

\begin{enumerate}
\item[(a)] Large grains carry a depletion layer of width $W$. With $m=W/L_D$, where $L_D$ is the Debye length, find $\alpha=d\ln R/d\ln p$ when the adsorbed ion is O$_2^-$, O$^-$ or O$^{2-}$.
\item[(b)] Small spherical grains of radius $a$ have flat bands and carry O$^-$. Find $R/R_0$, where $R_0$ is the resistance without adsorbed oxygen.
\item[(c)] A reducing gas of partial pressure $g$ now removes O$^-$ from the spheres of part (b) at first order. Find $\gamma=d\ln R/d\ln g$ at fixed $p$, and the conditions under which it is near $-1/2$.
\end{enumerate}

\section*{Conventions and common premises}

The elementary charge is $q>0$, the donor density is $N$, the permittivity is $\varepsilon$, and $k$ is the Boltzmann constant. All donors are singly ionised and are treated as a uniform background. The electrons are non-degenerate. The Debye length is
\begin{equation}
L_D=\sqrt{\frac{\varepsilon kT}{q^2N}} .
\end{equation}
The areal density of adsorbed ions is $s$. One ion has charge $-zq$ and contains the atoms of $\nu$ oxygen molecules:
\begin{equation}
\nu\,\mathrm{O_2}+z\,e^-\rightleftharpoons \mathrm{ion}^{z-}.
\end{equation}
Thus $(\nu,z)$ is $(1,1)$ for O$_2^-$, $(1/2,1)$ for O$^-$ and $(1/2,2)$ for O$^{2-}$. One kind of ion is present at a time, and the ions are dilute on the surface. Temperature, mobility and the geometry of the current paths are fixed. In part (a) the current is limited by the grain surfaces, so $R\propto 1/n_s$, where $n_s$ is the electron density at the surface. In parts (b) and (c) the electron density $n$ is uniform and $R\propto 1/n$.

\section*{First derivation: mass action and rate balance}

\subsection*{Part (a)}

Let $x$ be the depth below a plane surface, and let $v(x)$ be the upward band bending in units of $kT$. The layer $0<x<W$ is empty of electrons, and the solid beyond it is neutral. Poisson's equation and its boundary conditions are
\begin{equation}
\frac{d^2v}{dx^2}=\frac{1}{L_D^2},\qquad v(W)=v'(W)=0 .
\end{equation}
Two integrations give
\begin{equation}
v(x)=\frac{(W-x)^2}{2L_D^2},\qquad v(0)=\frac{m^2}{2}.
\end{equation}
The Boltzmann factor then fixes the surface density and the resistance:
\begin{equation}
n_s=N e^{-m^2/2},\qquad R\propto e^{m^2/2}.
\end{equation}
The law of mass action for the adsorption reaction, with a constant $\kappa$ at fixed temperature, reads
\begin{equation}
s=\kappa\,p^{\nu}n_s^{z}.
\end{equation}
The charge on the surface balances the charge of the layer:
\begin{equation}
zs=NW=NL_Dm .
\end{equation}
Elimination of $s$ and $n_s$ leaves one relation between $m$ and $p$:
\begin{equation}
\ln m+\frac{z m^2}{2}=\nu\ln p+\mathrm{const}.
\end{equation}
Its differential, together with that of $\ln R$, is
\begin{equation}
\left(\frac1m+zm\right)dm=\nu\,d\ln p,\qquad d\ln R=m\,dm .
\end{equation}
Division gives the exponent for all three ions:
\begin{equation}
\alpha=\frac{\nu m^2}{1+zm^2}.
\end{equation}
In detail,
\begin{equation}
\alpha(\mathrm{O_2^-})=\frac{m^2}{1+m^2},\quad
\alpha(\mathrm{O^-})=\frac{m^2}{2(1+m^2)},\quad
\alpha(\mathrm{O^{2-}})=\frac{m^2}{2(1+2m^2)} .
\end{equation}
As $m\to\infty$ the exponent tends to $\nu/z$, which is 1, 1/2 and 1/4 in this order. Since $d\alpha/d(m^2)=\nu/(1+zm^2)^2>0$, each exponent rises with $m$ and stays below its limit. At $m=1$ the ion O$_2^-$ gives $\alpha=1/2$, which is the limit for O$^-$. Within this model a measured exponent below 1/2 therefore does not identify the ion unless $m$ is also known.

\subsection*{Part (b)}

For O$^-$ it is convenient to write the reaction with a whole oxygen molecule and to define its constant $K$ by
\begin{equation}
\mathrm{O_2}+2e^-\rightleftharpoons 2\,\mathrm{O^-},\qquad s^2=Kp\,n^2 .
\end{equation}
With this convention $\sqrt{Kp}$ is a length. A sphere has the surface-to-volume ratio $3/a$. The grains exchange electrons through their contacts, and neutrality of the whole body requires
\begin{equation}
N=n+\frac{3s}{a}.
\end{equation}
Insertion of $s=\sqrt{Kp}\,n$ gives $N=n(1+3\sqrt{Kp}/a)$. Without adsorbed oxygen $n=N$, so that
\begin{equation}
\frac{R}{R_0}=\frac Nn=1+\frac{3\sqrt{Kp}}{a}.
\end{equation}
With $r=R/R_0$, the exponent of the oxygen response is $d\ln R/d\ln p=(r-1)/(2r)$, which tends to 1/2 for large $r$.

\subsection*{Part (c)}

The reducing gas G reacts by G + O$^-$ $\to$ GO + $e^-$, and GO leaves the surface. The rate of loss is of first order in $s$ and in $g$, and the reaction leaves $p$ unchanged. Let $k_1$, $k_{-1}$ and $k_2$ be rate constants that count O$^-$ ions gained or lost. In the steady state
\begin{equation}
k_1p\,n^2=k_{-1}s^2+k_2g\,s,\qquad K=\frac{k_1}{k_{-1}} .
\end{equation}
Neutrality gives $n=N/r$ and $s=(aN/3)(1-1/r)$. Division of the balance by $k_{-1}$ and multiplication by $(3r/aN)^2$ turn it into
\begin{equation}
P=(r-1)^2+b\,r(r-1),\qquad P=\frac{9Kp}{a^2},\qquad b=\frac{3k_2g}{k_{-1}aN}.
\end{equation}
For $b=0$ the root $r=1+\sqrt P$ is the result of part (b). At fixed $p$, differentiation gives
\begin{equation}
0=\left[2(r-1)+b(2r-1)\right]dr+r(r-1)\,db .
\end{equation}
Since $b\propto g$, the exponent is
\begin{equation}
\gamma=-\frac{b(r-1)}{2(r-1)+b(2r-1)} .
\end{equation}
Its distance from $-1/2$ follows by subtraction:
\begin{equation}
\gamma+\frac12=\frac{2(r-1)+b}{2\left[2(r-1)+b(2r-1)\right]}
<\frac{1}{2b}+\frac{1}{2(2r-1)} .
\end{equation}
The bound results when the first term of the denominator is dropped and $2(r-1)<2r-1$ is used. The left side is positive, so $\gamma$ stays above $-1/2$. It comes near $-1/2$ when both $b$ and $r$ are large: removal by the gas then outweighs recombination of O$^-$, while most electrons are still held by oxygen.

\section*{Second derivation: free energy and time evolution}

\subsection*{Part (a)}

No law of mass action is used here. The coverage is the one that minimises the free energy $\Omega$ per area, with the gas at fixed pressure and the bulk at fixed electron density. The field in the depletion layer has the magnitude $qN(W-x)/\varepsilon$, and its energy per area is
\begin{equation}
\int_0^W\frac{q^2N^2(W-x)^2}{2\varepsilon}\,dx
=\frac{q^2N^2W^3}{6\varepsilon}
=kT\,\frac{NL_Dm^3}{6}.
\end{equation}
The dilute ions contribute the free energy of a two-dimensional ideal gas, and the oxygen contributes its ideal chemical potential. The electrons that leave the layer come from a region of uniform density $N$. Their free energy is therefore proportional to their number $NW=zs$, and it joins the binding energy in a constant $u$. With reference values $s_0$ and $p_0$,
\begin{equation}
\frac{\Omega}{kT}=s\left(\ln\frac{s}{s_0}-1\right)+us-\nu s\ln\frac{p}{p_0}+\frac{NL_Dm^3}{6},
\qquad m=\frac{zs}{NL_D}.
\end{equation}
The first derivative vanishes at equilibrium:
\begin{equation}
\ln\frac{s}{s_0}+u-\nu\ln\frac{p}{p_0}+\frac{zm^2}{2}=0 .
\end{equation}
The second derivative is the stiffness of the layer against a change of coverage:
\begin{equation}
\frac{1}{kT}\frac{\partial^2\Omega}{\partial s^2}
=\frac1s+\frac{z^2m}{NL_D}=\frac{1+zm^2}{s}>0 .
\end{equation}
The stationary point is thus a minimum. A small change $\delta\ln p$ adds the force $\nu\,\delta\ln p$, in units of $kT$, and the coverage yields by force over stiffness:
\begin{equation}
\frac{\delta s}{s}=\frac{\nu\,\delta\ln p}{1+zm^2}.
\end{equation}
The barrier of height $kTm^2/2$ gives $R\propto e^{m^2/2}$, and $m\propto s$. Hence
\begin{equation}
\delta\ln R=m\,\delta m=m^2\frac{\delta s}{s}
=\frac{\nu m^2}{1+zm^2}\,\delta\ln p .
\end{equation}
With the three pairs $(\nu,z)$ these are the exponents of the first derivation. The 1 in the denominator comes from the entropy of the ions, and $zm^2$ comes from the field energy. When the field energy dominates the stiffness, the exponent approaches $\nu/z$.

\subsection*{Part (b)}

With flat bands the field energy is dropped, and the entropy of the electrons that remain in the grain must be kept. Per volume of grain,
\begin{equation}
\frac{\Omega_V}{kT}=n\left(\ln\frac nN-1\right)
+\frac{3s}{a}\left(\ln\frac{s}{s_0}-1+u'-\frac12\ln\frac{p}{p_0}\right),
\qquad n=N-\frac{3s}{a}.
\end{equation}
Here $u'$ is the constant that belongs to this state of the grain. Since $dn/ds=-3/a$, the minimum satisfies
\begin{equation}
\ln\frac{s}{s_0}+u'-\frac12\ln\frac{p}{p_0}-\ln\frac nN=0 .
\end{equation}
Therefore
\begin{equation}
\frac sn=\frac{s_0e^{-u'}}{N}\sqrt{\frac{p}{p_0}}=\sqrt{Kp},\qquad
K=\frac{s_0^2e^{-2u'}}{N^2p_0}.
\end{equation}
The second derivative, $(3/a)[1/s+3/(an)]$, is positive. Insertion in $n=N-3s/a$ gives $N/n=1+3\sqrt{Kp}/a$ again.

\subsection*{Part (c)}

The reducing gas is consumed, so the steady state is not an equilibrium and no free energy is minimised. The electron density is followed in time instead. Recombination of O$^-$ is dropped from the start, which is the limit of large $b$. With $\eta=n/N$ and $\tau=k_2g\,t$, the rate law and neutrality give
\begin{equation}
\frac{d\eta}{d\tau}=1-\eta-\Lambda\eta^2,\qquad
\Lambda=\frac{3k_1pN}{ak_2g}=\frac Pb .
\end{equation}
Let $w=\sqrt{1+4\Lambda}$. The right side vanishes at
\begin{equation}
\eta_+=\frac{2}{w+1},\qquad \eta_-=-\frac{2}{w-1}.
\end{equation}
It equals $-\Lambda(\eta-\eta_+)(\eta-\eta_-)$, and $\Lambda(\eta_+-\eta_-)=w$. Separation of variables, with grains free of adsorbed oxygen at $\tau=0$, yields
\begin{equation}
\frac{\eta-\eta_+}{\eta-\eta_-}=\left(\frac{w-1}{w+1}\right)^2e^{-w\tau}.
\end{equation}
The density relaxes to $\eta_+$, and the final resistance is
\begin{equation}
r=\frac1{\eta_+}=\frac{1+\sqrt{1+4\Lambda}}{2}.
\end{equation}
Since $\Lambda\propto 1/g$ at fixed $p$,
\begin{equation}
\gamma=-\frac{\Lambda}{r}\frac{dr}{d\Lambda}=-\frac{w-1}{2w}=-\frac{r-1}{2r-1}.
\end{equation}
This is the limit $b\to\infty$, at fixed $r$, of the first derivation. For large $\Lambda$ it tends to $-1/2$.

\section*{Numerical values}

The static dielectric constant of rutile SnO$_2$ parallel to the $c$ axis is 9.58 (compiled value, Wang 2024). Its use at 600 K, and for the spheres in all directions, is an assumption of the model. The donor density is one per cube of assumed edge 40 nm. The plane surface is normal to the $c$ axis and has an assumed band bending of 0.2 V at the oxygen fraction 0.2. The model then has $L_D=$ 41.9 nm, $W=$ 116 nm and $m=$ 2.78. If each ion in turn is taken to produce this band bending, the exponents are as follows.

\begin{center}
\begin{tabular}{lcccc}
Ion & $\nu$ & $z$ & limit $\nu/z$ & $\alpha$ at this $m$\\
O$_2^-$ & 1 & 1 & 1 & 0.886\\
O$^-$ & 1/2 & 1 & 1/2 & 0.443\\
O$^{2-}$ & 1/2 & 2 & 1/4 & 0.235
\end{tabular}
\end{center}

For O$^-$, let the oxygen fraction fall to 0.02 at fixed total pressure. The relation between $m$ and $p$ then gives $m=$ 2.39, and the resistance falls by a factor of 2.72. The mean slope of $\ln R$ against $\ln p$ is 0.435, which lies between the local exponents at the two ends, 0.426 and 0.443.

The spheres are assumed to have the same $K$ as this plane surface. At the oxygen fraction 0.2, mass action and neutrality of the plane layer give $\sqrt{Kp}=We^{m^2/2}=$ 5.57 $\mu$m. For an assumed radius of 40 nm, part (b) gives $R/R_0=$ 419. The charge density in the sphere lies between 0 and $qN$, so Poisson's equation limits the band bending from centre to surface to $a^2/(6L_D^2)=$ 0.152 in units of $kT$. The flat-band premise drops this bending.

With the reducing gas at an assumed $b=$ 30, the balance of the first derivation gives $R/R_0=$ 75.6 and $\gamma=$ −0.481. The second derivation, without recombination, gives 76.8 and −0.497.

\section*{What each route assumes}

Both routes use the common premises, the empty layer with a sharp edge in part (a), flat bands and electron exchange between grains in parts (b) and (c), and the stated rate law in part (c).

The first route assumes in addition that adsorption obeys the law of mass action with the electron density at the surface. In part (c) it assumes a steady state and keeps recombination, so it holds for every $b\ge0$.

The second route assumes in parts (a) and (b) that the coverage minimises a free energy made of ideal-gas terms, a constant binding term and, for the plane layer, the field energy. Mass action then follows as the condition for the minimum. In part (c) it assumes that recombination can be dropped, but it derives the approach to the steady state from grains free of adsorbed oxygen.